\section*{How free carriers change the longitudinal–transverse optical splitting in polar crystals, part 2}

Carriers in a doped polar crystal alter the field that splits longitudinal from transverse optical modes. Static local screening and its wavevector dependence have been treated; lattice discreteness and carrier response time remain. Hartree atomic units are used, with electron charge $-1$.

Atoms $\kappa$ in a cell of volume $\Omega=a^3$ have Born charges $Z_\kappa$ and zero-field force constants $C^{\rm an}$. $\mathbf P$ is the zero-field polarization, $\epsilon^\infty$ the clamped-ion dielectric tensor, $\phi$ the total macroscopic potential. Carriers respond with density change $\delta n=-\chi\phi$:
\begin{equation}
(\mathbf q\cdot\epsilon^\infty\cdot\mathbf q)\,\phi=-4\pi i\,\mathbf q\cdot\mathbf P-4\pi\,\delta n .
\label{gauss}
\end{equation}
\begin{equation}
C_{\kappa\alpha,\kappa'\beta}(\mathbf q)=C^{\rm an}_{\kappa\alpha,\kappa'\beta}+\frac{4\pi}{\Omega}\,
\frac{(\mathbf q\cdot Z_\kappa)_\alpha(\mathbf q\cdot Z_{\kappa'})_\beta}{\mathbf q\cdot\epsilon^\infty\cdot\mathbf q-4\pi\chi}.
\label{main}
\end{equation}
With $N=\partial n/\partial\mu$, electronic polarization $\mathbf p$, $\chi^\infty=(\epsilon^\infty-1)/4\pi$ and total charge $\rho$, the static energy per volume added to the short-range energy is
\begin{equation}
W=\tfrac12\,\mathbf p^*\cdot(\chi^\infty)^{-1}\mathbf p+\frac{|\delta n|^2}{2N}+\frac{2\pi}{q^2}|\rho|^2 ,
\label{energy}
\end{equation}
For a cubic diatomic crystal (charges $\pm Z$, scalar $\epsilon$, reduced mass $M$),
\begin{equation}
\omega_L^2=\omega_{\rm TO}^2+\Delta^2 s,\qquad \Delta^2=\frac{4\pi Z^2}{\Omega\epsilon M},\qquad s=\frac{\epsilon q^2}{\epsilon q^2-4\pi\chi},
\label{cubic}
\end{equation}
and $\omega_{\rm LO}^2=\omega_{\rm TO}^2+\Delta^2$. Thomas--Fermi, $\chi=-N$, gives $s_{\rm TF}=q^2/(q^2+q_s^2)$, $q_s^2=4\pi N/\epsilon$.

For one parabolic band of mass $m$, $E_F=k_F^2/2m$, $v_F=k_F/m$, $N=mk_F/\pi^2$ at $T=0$ and $n/kT$ classically; $N_c=2(mkT/2\pi)^{3/2}$. With $k$ along $\mathbf q$, $g(k)=\frac{mkT}{\pi}\ln[1+e^{(\mu-k^2/2m)/kT}]$, $n=\int\frac{dk}{2\pi}\,g$, $b=(kq+q^2/2)/m$ and $s_\pm=m\omega/q\pm q/2$, the collisionless Lindhard response is
\begin{equation}
\chi=\int\frac{dk}{2\pi}\,g(k)\Big[\frac1{\omega-b+i0}-\frac1{\omega+b+i0}\Big].
\label{oned}
\end{equation}
\begin{equation}
\chi=\frac{m}{2\pi q}\,[H(s_-)-H(s_+)],\qquad H(\sigma)=\mathrm P\!\!\int\frac{g(k)\,dk}{\sigma-k}-i\pi g(\sigma).
\label{H}
\end{equation}
Statically $-\chi=N(1-q^2/Q^2+\dots)$, $Q^2=12mN/N'$, $N'=\partial N/\partial\mu$.

Example: $\Omega=300$ bohr$^3$, $\epsilon=5$, $Z=2$, masses 30 and 60 u ($M=36457.8$), $\omega_{\rm TO}=10^{-3}$ Ha, $\Delta^2=9.192\times10^{-7}$ Ha$^2$, $\omega_{\rm LO}=1.3853\times10^{-3}$ Ha, $m=0.2$, $T=300$ K.

High density: $n=1.5\times10^{-5}$ bohr$^{-3}$, $k_F=0.0763$, $q_s=0.0622$, $Q=0.263$ bohr$^{-1}$, static Lindhard $s(q_s)=0.515$.

Low density: $n=1.5\times10^{-8}$ bohr$^{-3}$, $q_s=0.00625$, $Q=0.0485$ bohr$^{-1}$, $s(q_s)=0.504$.

In the printout, "SCF" is a frozen-wave Schr\"odinger--Poisson check, "tensor test" compares Eq.~\eqref{main} with minimized Eq.~\eqref{energy}, and "limit formula" is the degenerate or nondegenerate expansion of $N$.

\section{Third contribution: the lattice is discrete}

A point charge in the Thomas--Fermi medium has $v(q)=4\pi/[\epsilon(q^2+q_s^2)]$. Away from the origin this means $(rv)''=q_s^2\,rv$, and the decaying solution that matches $1/\epsilon r$ at small $r$ is $v=e^{-q_sr}/\epsilon r$. The interaction of dipoles much farther apart than $1/q_s$ is exponentially small, and a wave much longer than $1/q_s$ looks uniform to the rest, so its direction cannot matter at leading order. Take point charges on a cubic lattice, with pair force constants $-Z_\kappa Z_{\kappa'}\partial_\alpha\partial_\beta v$. Poisson summation turns their lattice sum into
\begin{equation}
\frac{Z_\kappa Z_{\kappa'}}{\Omega}\sum_{\mathbf G}(q+G)_\alpha(q+G)_\beta\,v(|\mathbf q+\mathbf G|)\,e^{i\mathbf G\cdot\boldsymbol\tau_{\kappa\kappa'}},
\end{equation}
with $\boldsymbol\tau_{\kappa\kappa'}$ the sublattice offset, up to an isotropic on-site term. The $\mathbf G=0$ term is the field term of Eq.~\eqref{main}. The others are analytic near $q=0$, proportional to $\delta_{\alpha\beta}$ at $q=0$ by cubic symmetry, and even in $\mathbf q$ when each site is an inversion centre. They therefore add to the longitudinal--transverse difference an amount $c\,(qa)^2\Delta^2$ at leading order, which belongs to the dispersion of $C^{\rm an}$.

The check sums the Yukawa force constants in real space for the CsCl structure ($a=6.694$ bohr), adds an isotropic, $\mathbf q$-independent spring term that fixes $\omega_{\rm TO}$, diagonalizes the $6\times6$ matrix along three directions, and defines $s$ as $\omega_L^2$ minus the mean of the two $\omega_T^2$ at the same $\mathbf q$, over $\Delta^2$. It asserts $|s-s_{\rm TF}|<0.15\,(qa)^2$, and the largest ratio found is 0.035. At $q_s$ along [100], $s=0.4939$, and $(0.4939-0.5)/0.4166^2=-0.035$. For $q\ll q_s$ both terms go as $q^2$, so the error relative to $s_{\rm TF}$ tends to $c\,(q_sa)^2$, about $-0.6\%$, as in 0.002479 against 0.002494 at $0.05q_s$ along [100]; $c$ depends on direction, and [111] gives 0.002482. The value of $c$ is a property of this point-charge model and of its $\mathbf q$-independent spring. With central springs between nearest neighbours in its place, $s-s_{\rm TF}$ at $q_s$ stays $-0.006$ along [100] but becomes $-0.032$ along [111], and $\omega_L^2-\omega_{\rm TO}^2(q=0)$ departs from $\Delta^2s_{\rm TF}$ by $-0.018\,\Delta^2$ and $-0.035\,\Delta^2$ in the two directions. The general lesson is that the Thomas--Fermi term controls the $q^2$ coefficient of the splitting when $|c|(q_sa)^2\ll1$. Higher multipoles of the charge response, omitted here, also carry extra powers of $qa$.

\section{Fourth contribution: the carriers need time}

A static perturbation calculation lets the carriers reach equilibrium with the displaced ions. A mode of frequency $\omega$ drives them at $\omega$, so $\chi(q,\omega)$ enters Eq.~\eqref{gauss}, and Eq.~\eqref{cubic} becomes the implicit equation $\omega^2=\omega_{\rm TO}^2+\Delta^2s(q,\omega)$. With $s$ complex, the mode is taken at the root of $h(\omega)=\omega^2-\omega_{\rm TO}^2-\Delta^2\mathrm{Re}\,s$. Near it the spectral function $-\mathrm{Im}\,[h-i\Delta^2\mathrm{Im}\,s]^{-1}$ is a Lorentzian of full width $\gamma=2\Delta^2|\mathrm{Im}\,s|/h'$. At $q_s$ the program asserts, for both densities, that the peak lies within $0.1\gamma$ of the root.

\subsection*{Fast drive}

When $\omega$ exceeds all relevant $|b|$, the bracket in Eq.~\eqref{oned} is $2b/(\omega^2-b^2)=2b/\omega^2+2b^3/\omega^4+\dots$. Only the parts even in $k$ survive: $q^2/2m$ from $b$, and $3k^2q^4/2m^3$ from $b^3$ at lowest order in $q$. Thus
\begin{equation}
\chi=\frac{nq^2}{m\omega^2}\Big[1+\frac{3q^2\langle k^2\rangle}{m^2\omega^2}+\dots\Big].
\label{fast}
\end{equation}
The response is positive and proportional to $q^2$: at fixed $\omega$ and $q\to0$ no constant term is added to the denominator. The leading term gives $s=\omega^2/(\omega^2-\omega_p^2)$ with $\omega_p^2=4\pi n/\epsilon m$, and clearing the fraction in $(\omega^2-\omega_{\rm TO}^2)(\omega^2-\omega_p^2)=\Delta^2\omega^2$ gives
\begin{equation}
\omega^4-\omega^2(\omega_{\rm LO}^2+\omega_p^2)+\omega_p^2\omega_{\rm TO}^2=0 .
\end{equation}
For $\omega_p\gg\omega_{\rm LO}$ the phonon-like root has $s\approx-\omega_{\rm TO}^2/\omega_p^2$. At high density $\omega_p=1.373\times10^{-2}$ Ha $=9.9\,\omega_{\rm LO}$, and the shift is $-\Delta^2\omega_{\rm TO}/2\omega_p^2=-2.4\times10^{-6}$ Ha; the root is $0.99756\times10^{-3}$ Ha, and the full $\chi$ at $q=2\times10^{-4}$ bohr$^{-1}$ gives $0.99757\times10^{-3}$ Ha. The splitting is closed to a small negative remainder, since a gas driven below its plasma frequency overscreens. For $\omega_p\ll\omega_{\rm LO}$ the phonon-like root has $s\approx1+\omega_p^2/\omega_{\rm LO}^2>1$. At low density $\omega_p=0.31\,\omega_{\rm LO}$, the root is $1.4192\times10^{-3}$ Ha $=38.6$ meV, and the static formula gives $1.0005\times10^{-3}$ Ha at the same $q$. The other root, $3.06\times10^{-4}$ Ha, is the plasmon-like one.

\subsection*{Slow drive}

For $q\ll k_F$ the difference in Eq.~\eqref{H} is a derivative, $\chi=-(m/2\pi)H'(m\omega/q)$. At $T=0$, $g=(k_F^2-k^2)/2\pi$ inside $|k|<k_F$, and the split $k_F^2-k^2=(k_F^2-\sigma^2)+(\sigma-k)(\sigma+k)$ gives
\begin{equation}
2\pi H=2k_F\sigma+(k_F^2-\sigma^2)\Big[\ln\Big|\frac{\sigma+k_F}{\sigma-k_F}\Big|-i\pi\,\theta(k_F-|\sigma|)\Big].
\end{equation}
The derivative of the logarithm is $2k_F/(k_F^2-\sigma^2)$, which contributes a second $2k_F$. With $x=\sigma/k_F=\omega/qv_F$,
\begin{equation}
\chi=-N\Big[1-\frac x2\ln\Big|\frac{1+x}{1-x}\Big|+\frac{i\pi x}{2}\,\theta(1-x)\Big]\approx-N\Big[1-x^2+\frac{i\pi x}2\Big],
\label{slow}
\end{equation}
the last form for $x\ll1$. The static limit therefore needs $qv_F\gg\omega$: an electron must cross many wavelengths within a period. The value of $x$ at $q_s$ is fixed by $\omega_p$, because $k_F^3=3\pi^2n$ gives $q_s^2v_F^2=(4\pi/\epsilon)(mk_F/\pi^2)(k_F^2/m^2)=3\omega_p^2$; at 300 K the example has $q_sv_F/\omega_p=1.729$. At any temperature the definitions give $q_s^2\,n/(mN)=\omega_p^2$, and $n/mN\to kT/m$ classically. In both regimes the slow-drive condition at $q_s$ is therefore $\omega_p\gg\omega_{\rm LO}$. It is sufficient for the static formula to describe the mode there, but not necessary for the frequency alone, which can be close to the static value even when $\omega_p$ is only comparable to $\omega_{\rm LO}$: in the example at $\omega_p=\omega_{\rm LO}$ the root lies at 33.7 meV against 33.2 meV static, but Landau damping makes the line about 6 meV wide.

At high density $x=1.214\times10^{-3}/(1.729\cdot1.373\times10^{-2})=0.051$ at $q_s$. Here $q_s=0.82\,k_F$, so the real part of Eq.~\eqref{slow} serves only for an order of magnitude. Its imaginary part holds at $T=0$ for any $q$ with $|s_\pm|<k_F$, because $g(s_-)-g(s_+)=(s_+^2-s_-^2)/2\pi=m\omega/\pi$ in Eq.~\eqref{H} gives $\mathrm{Im}\,\chi=-m^2\omega/2\pi q=-N\pi x/2$; with $s=1/(1-\chi/N)$ at $q_s$ this means $\mathrm{Im}\,s\approx-s^2\pi x/2$, $s$ being the static Lindhard value. Eq.~\eqref{slow} gives $s=1/(2-x^2+i\pi x/2)$, whose real part is $\tfrac12[1+x^2(\tfrac12-\tfrac{\pi^2}{16})]$, a change of order $-10^{-4}$; the computed mode moves from $1.21381$ to $1.21377\times10^{-3}$ Ha. The first-order effect is Landau damping, $|\mathrm{Im}\,s|=s^2\pi x/2=0.515^2\cdot0.080=0.021$, so $\gamma\approx\Delta^2|\mathrm{Im}\,s|/\omega=1.6\times10^{-5}$ Ha, as computed. Below $q\sim\omega_{\rm TO}/v_F=0.0026$ bohr$^{-1}$ the static picture gives way to the fast-drive one, but $|s|$ stays small. For $q\ll q_s$, $s$ is $q^2/q_s^2$ over the bracket of Eq.~\eqref{slow}, which has no zero: it has an imaginary part for $x<1$, and for $x>1$ it is negative and tends to $-1/3x^2$, which returns $s=-\omega^2/\omega_p^2$. A scan from $2\times10^{-4}$ bohr$^{-1}$ to $0.2\,q_s$ finds a largest $|s(q,\omega_{\rm TO})|$ of 0.038, close to $s_{\rm TF}(0.2q_s)=0.04/1.04$.

At low density the drive is still fast at $q_s$. With $\omega=1.438\times10^{-3}$ Ha, $\omega_p^2/\omega^2=0.091$, and $\langle k^2\rangle\approx mkT$ turns the bracket of Eq.~\eqref{fast} into $1+3(0.091)=1.27$, so two terms give $s\approx1/(1-0.091\cdot1.27)=1.13$. The full result is $s=(1.438^2-1)\times10^{-6}/9.192\times10^{-7}=1.16$. The carriers antiscreen, and the mode sits at 39.1 meV.

\section{Weighing the contributions at $q=q_s$}

\begin{center}
\begin{tabular}{lcc}
 & high $n$ & low $n$\\
no carriers & 37.7 meV & 37.7 meV\\
Thomas--Fermi, $s=1/2$ & 32.9 & 32.9\\
static Lindhard & 33.0 & 32.9\\
dynamic Lindhard & 33.0 & 39.1
\end{tabular}
\end{center}

At high density local screening changes $s$ by $-0.5$, the Lindhard curvature by $+0.015$, the lattice term by $-0.006$ (the longitudinal--transverse difference along [100]; it depends on direction and on the short-range forces, and reaches about $-0.03$ along [111] with central nearest-neighbour springs) and the finite frequency by about $-10^{-4}$. The denominator $\mathbf q\cdot\epsilon^\infty\cdot\mathbf q+4\pi N$ then gives $s$ within 3\% of the Lindhard value, and within the Hartree approximation the spatial conditions $q_s\ll Q$ and $q_sa\ll1$ set the residual error. At low density the two spatial conditions hold better ($q_s/Q=0.13$, $q_sa=0.042$), and Thomas--Fermi is close to the static Hartree result, but the finite frequency moves $s$ from 0.50 to 1.16, more than undoing the screening. An adiabatic perturbation calculation for a doped polar crystal closes the splitting at any carrier density in this model, only over a smaller range of $q$ as $N$ falls; whether the observable mode follows is decided by $\omega_p/\omega_{\rm LO}$. These statements hold for collisionless carriers in the Hartree approximation. Scattering at a rate comparable to $\omega$ changes $\chi(q,\omega)$, and exchange and correlation among carriers change the cost of compression in Eq.~\eqref{energy}; neither is included in the numbers above, and neither is small for these parameters. The high density has $r_s=1.0$ in units of $\epsilon/m=25$ bohr; a local exchange-correlation kernel, $f_{\rm xc}N\approx-0.17$, lowers $s(q_s)$ from 0.515 to 0.47 and the mode to 32.6 meV, three times the Lindhard correction and of opposite sign. The low density has a Coulomb coupling $1/(\epsilon r_0kT)=0.84$, with $4\pi r_0^3n/3=1$, and 0.26 carriers per Debye sphere, outside the weak-coupling regime; $f_{\rm xc}N\approx-0.21$ lowers the static $s(q_s)$ from 0.504 to about 0.445, while the dynamic mode stays at 39.1 meV. The Fr\"ohlich coupling of the model, $\alpha=0.81$, gives a scattering rate near $0.5\,\omega_{\rm LO}$ at 300 K; a number-conserving (Mermin) relaxation at that rate moves the low-density peak to 38.4 meV, still above the undoped 37.7 meV, and leaves the high-density one at 33.0 meV.

\section*{Numbers as computed}
\begin{verbatim}
Omega = 300 bohr^3, a = 6.6943 bohr, eps = 5, Z = 2, m = 0.2
masses 30 u, 60 u; reduced M = 20 u = 36457.8 m_e
T = 300 K, kT = 9.50043e-04 Ha, Nc = 3.3260e-07 bohr^-3
Delta2 = 9.19154e-07 Ha^2
wTO = 1.00000e-03 Ha = 27.211 meV; wLO = 1.38534e-03 Ha = 37.697 meV
[high] n = 1.50e-05 bohr^-3 = 1.012e+20 cm^-3
[high] kF = 0.07630 1/bohr, EF = 1.4553e-02 Ha, mu = 1.4502e-02 Ha
[high] N = 1.54058e-03, limit formula 1.54067e-03 bohr^-3/Ha
[high] 4 pi N = 1.93595e-02 bohr^-2, N' = 5.3509e-02 bohr^-3/Ha^2
[high] qs = 0.06222 1/bohr = 0.11759 1/angstrom, qs*a = 0.4166
[high] TF scale sqrt(12 m N/N') = 0.26286 1/bohr
[high] wp = 1.3729e-02 Ha, wp/wLO = 9.911, wp/qs = 0.2206 a.u. velocity
[low] n = 1.50e-08 bohr^-3 = 1.012e+17 cm^-3
[low] kF = 0.00763 1/bohr, EF = 1.4553e-04 Ha, mu = -2.9289e-03 Ha
[low] N = 1.55413e-05, limit formula 1.55370e-05 bohr^-3/Ha
[low] 4 pi N = 1.95297e-04 bohr^-2, N' = 1.5850e-02 bohr^-3/Ha^2
[low] qs = 0.00625 1/bohr = 0.01181 1/angstrom, qs*a = 0.0418
[low] TF scale sqrt(12 m N/N') = 0.04851 1/bohr
[low] wp = 4.3416e-04 Ha, wp/wLO = 0.313, wp/qs = 0.0695 a.u. velocity
[high] vF = 0.3815 a.u., qs vF/wp = 1.7290, wTO/vF = 0.00262 1/bohr
[high] q/qs | s TF | s Lindhard | s SCF | s lattice [100] | wL TF (Ha) | wL TF (meV)
  0.25 | 0.05882 | 0.05902 | 0.05902 | 0.05844 | 1.02668e-03 | 27.937
  0.50 | 0.20000 | 0.20229 | 0.20229 | 0.19848 | 1.08804e-03 | 29.607
  1.00 | 0.50000 | 0.51496 | 0.51496 | 0.49392 | 1.20813e-03 | 32.875
  2.00 | 0.80000 | 0.84588 | 0.84588 | 0.77557 | 1.31732e-03 | 35.846
lattice s at q=0.05qs: [100] 0.002479 [110] 0.002481 [111] 0.002482 TF 0.002494
lattice: largest |s - s TF|/(q a)^2 = 0.0352
tensor test: max relative error = 7.8e-15
tensor test: direction dependence doped/undoped at q=1e-3 1/bohr = 4.79e-04
tensor test: ratio on halving q: doped 3.9995, undoped 1.0000
[low] at q=qs: s TF 0.50000, Lindhard 0.50414, SCF 0.50414
[high] q=qs: static wL 1.21381e-03 Ha = 33.029 meV
[high] q=qs: dynamic wL 1.21377e-03 Ha = 33.028 meV, width 1.621e-05 Ha
[low] q=qs: static wL 1.20971e-03 Ha = 32.918 meV
[low] q=qs: dynamic wL 1.43783e-03 Ha = 39.125 meV, width 1.363e-05 Ha
[high] q=2e-04 1/bohr: static 1.00000e-03 Ha, dynamic 9.97567e-04 Ha = 27.145 meV
[high] Drude roots 9.97558e-04 Ha, 1.37630e-02 Ha
[low] q=2e-04 1/bohr: static 1.00047e-03 Ha, dynamic 1.41919e-03 Ha = 38.618 meV
[low] Drude roots 3.05925e-04 Ha, 1.41918e-03 Ha
[high] largest |s(q,wTO)| for 2e-04 1/bohr <= q <= 0.2 qs: 0.0382
\end{verbatim}
